**Scaled Airy matching for inversion-layer subbands**

The program counts levels below $E$ as the clamped-segment levels plus the negative eigenvalues of the tridiagonal matching matrix $K(E)$. Here $\xi=2m(V-E)/k^2$ is the Airy argument, $k=(2mF)^{1/3}$ for slope $F$, $\zeta=\frac23\xi^{3/2}$, and $\delta$ is the change of $\zeta$ across a segment. It asserts agreement of the segment matrices with direct integration of the differential equation, of triangular-well levels with Airy zeros, and of 19 level counts with finite differences. For the InP device it asserts that levels, oxide probability and mean depth agree with extrapolated finite differences; the largest level difference is $1.4\times10^{-7}$ eV. It also asserts that unscaled Airy functions fail in the device while all scaled entries stay finite. The output shows six failing segments near the depletion edge, where $\zeta=9187$ but $\delta=3.22$ in the last one. The lowest subband lies at 0.153 eV with a mean depth of 3.45 nm.

## Verification by program

```python
# RESULT UNDER TEST
# Levels of -(1/2)(psi'/m)' + V psi = E psi, V linear and m constant on each
# segment, psi = 0 at both outer ends, are counted by
#   N(E) = sum of clamped-segment levels below E + negative eigenvalues of K(E).
# K(E) is the tridiagonal matrix of flux continuity at the nodes. Its entries
# come from exponentially scaled Airy functions and contain no growing factor.
# Symbols: h segment length, v0 and v1 potential at its left and right ends,
# m mass, k = cbrt(2 m slope), x = 2m(V-E)/k^2 Airy argument,
# zeta = (2/3) x^(3/2) Airy exponent, delta = change of zeta over a segment.
# Internal units are atomic units; device input and output use nm and eV.
import numpy as np
from scipy import constants as const
from scipy.special import airy, airye, ai_zeros
from scipy.linalg import eigh_tridiagonal
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

HA = const.physical_constants['Hartree energy in eV'][0]
NM = 1e-9 / const.physical_constants['Bohr radius'][0]


def make_segments(length_nm, v0_ev, v1_ev, mass):
    h = np.asarray(length_nm, float) * NM
    return (h, np.asarray(v0_ev, float) / HA, np.asarray(v1_ev, float) / HA,
            np.asarray(mass, float) * np.ones(len(h)))


def airy_arguments(energy, seg):
    h, v0, v1, m = seg
    k = np.cbrt(2 * m * (v1 - v0) / h)
    safe = np.where(k == 0, 1.0, k)
    return k, 2 * m * (v0 - energy) / safe**2, 2 * m * (v1 - energy) / safe**2


def scaled_airy(x):
    """Ai, Ai', Bi, Bi' with exp(-zeta), exp(+zeta) removed where x > 0."""
    positive = x > 0
    plain = airy(np.where(positive, 0.0, x))
    scaled = airye(np.where(positive, x, 0.0))
    return [np.where(positive, s, p) for p, s in zip(plain, scaled)]


def airy_phase(x, ai, bi):
    """Continuous argument of Bi + i Ai; it tends to zero for large x."""
    zeta = 2 / 3 * np.maximum(x, 0)**1.5
    base = np.arctan2(ai * np.exp(-2 * zeta), bi)
    guess = np.where(x < 0, 2 / 3 * np.abs(x)**1.5 + np.pi / 4, base)
    return base + 2 * np.pi * np.rint((guess - base) / (2 * np.pi))


def segment_matrices(energy, seg):
    """Entries K00, K01, K11 and clamped level count of every segment."""
    h, v0, v1, m = seg
    k, x0, x1 = airy_arguments(energy, seg)
    dx = k * h
    flat = (k == 0) | ((np.minimum(abs(x0), abs(x1)) > 1e5) & (abs(dx) < 1))
    x0, x1 = np.where(flat, 1.0, x0), np.where(flat, 2.0, x1)
    dx = np.where(flat, 1.0, dx)
    a0, da0, b0, db0 = scaled_airy(x0)
    a1, da1, b1, db1 = scaled_airy(x1)
    r0, r1 = np.sqrt(np.maximum(x0, 0)), np.sqrt(np.maximum(x1, 0))
    both = (x0 > 0) & (x1 > 0)
    delta = np.where(both,
                     2 / 3 * dx * (x0 + r0 * r1 + x1) / np.where(both, r0 + r1, 1),
                     2 / 3 * (r1**3 - r0**3))
    up, down = np.exp(delta - abs(delta)), np.exp(-delta - abs(delta))
    det = up * a0 * b1 - down * b0 * a1
    left = up * da0 * b1 - down * db0 * a1
    right = up * a0 * db1 - down * b0 * da1
    g = np.where(flat, 1.0, k) / (2 * m)
    k00, k11 = -g * left / det, g * right / det
    k01 = -g * np.exp(-abs(delta)) / (np.pi * det)
    turn = abs(airy_phase(x1, a1, b1) - airy_phase(x0, a0, b0))
    clamped = np.maximum(np.ceil(turn / np.pi) - 1, 0)
    if flat.any():
        w2 = 2 * m * ((v0 + v1) / 2 - energy)
        w = np.maximum(np.sqrt(abs(w2)), 1e-12)
        q = w * h
        gap = -np.expm1(-2 * q)
        diagonal = np.where(w2 >= 0, (1 + np.exp(-2 * q)) / gap, np.cos(q) / np.sin(q))
        coupling = np.where(w2 >= 0, 2 * np.exp(-q) / gap, 1 / np.sin(q))
        k00 = np.where(flat, w * diagonal / (2 * m), k00)
        k11 = np.where(flat, w * diagonal / (2 * m), k11)
        k01 = np.where(flat, -w * coupling / (2 * m), k01)
        flat_count = np.where(w2 < 0, np.maximum(np.ceil(q / np.pi) - 1, 0), 0)
        clamped = np.where(flat, flat_count, clamped)
    return k00, k01, k11, clamped


def level_count(energy, seg):
    k00, k01, k11, clamped = segment_matrices(energy, seg)
    diagonal = (k11[:-1] + k00[1:]).tolist()
    squares = [0.0] + (k01[1:-1]**2).tolist()
    total, pivot = int(clamped.sum()), 1.0
    for d, s in zip(diagonal, squares):
        pivot = d - s / pivot
        if pivot == 0:
            pivot = 1e-30
        total += pivot < 0
    return total


def find_levels(seg, number):
    bottom, top = min(seg[1].min(), seg[2].min()), max(seg[1].max(), seg[2].max())
    found = []
    for n in range(number):
        lo, hi = bottom, top
        while hi - lo > 2e-13:
            mid = (lo + hi) / 2
            if level_count(mid, seg) > n:
                hi = mid
            else:
                lo = mid
        found.append((lo + hi) / 2)
        bottom = lo
    return np.array(found)


def segment_probabilities(energy, seg):
    """Weights from the energy derivative of the segment matrices."""
    k00, k01, k11, _ = segment_matrices(energy, seg)
    values, vectors = eigh_tridiagonal(k11[:-1] + k00[1:], k01[1:-1])
    u = np.concatenate(([0], vectors[:, np.argmin(abs(values))], [0]))
    step = 1e-6
    plus, minus = segment_matrices(energy + step, seg), segment_matrices(energy - step, seg)
    d00, d01, d11 = [(plus[i] - minus[i]) / (2 * step) for i in range(3)]
    weight = -(d00 * u[:-1]**2 + 2 * d01 * u[:-1] * u[1:] + d11 * u[1:]**2)
    return weight / weight.sum()


def finite_difference(seg, step_nm, number):
    """Independent solution on a fine uniform grid, cell-averaged potential."""
    h, v0, v1, m = seg
    s = step_nm * NM
    cells = np.rint(h / s).astype(int)
    left = np.concatenate([a + (b - a) * np.arange(c) / c
                           for a, b, c in zip(v0, v1, cells)])
    rise = np.repeat((v1 - v0) / cells, cells)
    t = 1 / (2 * np.repeat(m, cells) * s**2)
    potential = 0.5 * ((left + 0.75 * rise)[:-1] + (left + 0.25 * rise)[1:])
    values, vectors = eigh_tridiagonal(t[:-1] + t[1:] + potential, -t[1:-1],
                                       select='i', select_range=(0, number - 1))
    return values, vectors, step_nm * np.arange(1, len(left))


# Segment matrices against direct integration of the differential equation.
ode_cases = [(30., -.010, -.004, .08), (40., -.004, .012, .08), (40., .012, -.004, .08),
             (60., .020, .060, .20), (38., .04, .0400003, .08), (38., .04, .04 + 1e-10, .08),
             (30., -.010, -.010, .08)]
ode_error = 0.0
for length, va, vb, mass in ode_cases:
    def rhs(z, y):
        w = 2 * mass * (va + (vb - va) * z / length)
        return [y[1], w * y[0], y[3], w * y[2]]
    c1, dc1, s1, ds1 = solve_ivp(rhs, (0, length), [1, 0, 0, 1], method='DOP853',
                                 rtol=1e-11, atol=1e-13).y[:, -1]
    direct = np.array([c1 / s1, -1 / s1, ds1 / s1]) / (2 * mass)
    one = tuple(np.array([q]) for q in (length, va, vb, mass))
    ours = np.array([q[0] for q in segment_matrices(0.0, one)[:3]])
    ode_error = max(ode_error, np.max(abs(ours / direct - 1)))
assert ode_error < 1e-7

# Triangular well against Airy zeros, with total underflow of the last coupling.
edges = np.array([0., 3., 10., 100., 600.])
triangle = make_segments(np.diff(edges), .035 * edges[:-1], .035 * edges[1:], .08)
triangle_levels = find_levels(triangle, 4)
slope = .035 / HA / NM
zero_levels = -ai_zeros(4)[0] * np.cbrt(slope**2 / (2 * .08))
triangle_error = np.max(abs(triangle_levels / zero_levels - 1))
assert triangle_error < 1e-8
assert segment_matrices(triangle_levels[0], triangle)[1][-1] == 0

# Level count on long rising, falling, flat and discontinuous segments.
zigzag = make_segments([10, 15, 10, 20], [.3, 0, .2, .1], [0, 0, .6, -.1],
                       [.08, .08, .2, .08])
reference = finite_difference(zigzag, .05, 20)[0]
checked = 0
for n in range(1, 20):
    if (reference[n] - reference[n - 1]) * HA > 5e-3:
        assert level_count((reference[n] + reference[n - 1]) / 2, zigzag) == n
        checked += 1
assert checked >= 8
assert segment_matrices(reference[-1], zigzag)[3].sum() > 0

# Shift caused by replacing a concave parabola by chords.
curvature = 5e-4
chord_levels = []
for pieces in (40, 80):
    z = np.linspace(0, 40, pieces + 1)
    v = .035 * z - curvature * z**2 / 2
    chord_levels.append(find_levels(make_segments(np.diff(z), v[:-1], v[1:], .08), 1)[0] * HA)
chord_shift = chord_levels[0] - chord_levels[1]
chord_law = -curvature / 12 * (1.0**2 - 0.5**2)
assert abs(chord_shift / chord_law - 1) < .03

# Device: rough typical parameters of an InP inversion layer under Al2O3.
MASS, MASS_OX, EPS, EPS_OX = .08, .25, 12.5, 9.0
BARRIER, GAP, OXIDE, WIDTH, TEMP = 2.5, 1.34, 5.0, 136.0, 300.0
ACCEPTORS, SHEET = 1e17 * 1e-21, 1e12 * 1e-14      # per nm^3 and per nm^2
KT = const.k * TEMP / const.e / HA
CHARGE_FIELD = const.e / const.epsilon_0 * 1e9 / EPS   # V nm


def device_segments(z, sheet):
    beyond = np.append(np.cumsum(sheet[::-1])[::-1], 0)
    field = CHARGE_FIELD * (beyond + ACCEPTORS * (WIDTH - z))
    v = np.append(0, np.cumsum(np.diff(z) * (field[1:] + field[:-1]) / 2))
    gate_side = BARRIER - field[0] * EPS / EPS_OX * OXIDE
    return make_segments(np.append(OXIDE, np.diff(z)), np.append(gate_side, v[:-1]),
                         np.append(BARRIER, v[1:]),
                         np.append(MASS_OX, np.full(len(z) - 1, MASS))), field[0]


def solve_device(refine):
    z = np.append(np.linspace(0, 20, 40 * refine + 1),
                  np.linspace(20, WIDTH, 58 * refine + 1)[1:])
    sheet = SHEET * np.diff(z) / 8 * (z[1:] < 8 + 1e-6)
    for cycle in range(1, 31):
        seg, surface_field = device_segments(z, sheet)
        levels = find_levels(seg, 4)

        def filling(mu):
            return MASS / np.pi * KT * np.logaddexp(0, (mu - levels) / KT)
        fermi = brentq(lambda mu: filling(mu).sum() - SHEET / NM**2,
                       levels[0] - .05, levels[0] + .05, xtol=1e-14)
        share = filling(fermi) / filling(fermi).sum()
        new = sum(f * segment_probabilities(e, seg)[1:] for f, e in zip(share, levels))
        new *= SHEET / new.sum()
        change = np.max(abs(device_segments(z, new)[0][2] - seg[2])) * HA
        if change < 1e-7:
            break
        sheet = .3 * sheet + .7 * new
    assert change < 1e-7
    return z, seg, surface_field, levels, fermi, share, cycle


z, seg, surface_field, levels, fermi, share, cycles = solve_device(1)
fine_levels = solve_device(2)[3]
mesh_change = (fine_levels[0] - levels[0]) * HA
assert abs(mesh_change) < 1e-3
ground = levels[0]
prob = segment_probabilities(ground, seg)

# Mean position from the response to an added uniform slope.
nodes = np.append(-OXIDE, z) * NM
tilt = 1e-7
tilted = [find_levels((seg[0], seg[1] + s * nodes[:-1], seg[2] + s * nodes[1:], seg[3]), 1)[0]
          for s in (tilt, -tilt)]
depth = (tilted[0] - tilted[1]) / (2 * tilt) / NM

# Independent device solution, extrapolated from two grids.
grids = []
for step in (.05, .025):
    e, vec, pos = finite_difference(seg, step, 4)
    density, pos = vec[:, 0]**2, pos - OXIDE
    in_oxide = density[pos < -step / 4].sum() + density[abs(pos) < step / 4].sum() / 2
    grids.append(np.concatenate((e * HA, [in_oxide, density @ pos])))
extrapolated = (4 * grids[1] - grids[0]) / 3
level_error = np.max(abs(extrapolated[:4] - levels * HA))
assert level_error < 2e-6
assert abs(extrapolated[4] / prob[0] - 1) < 5e-3
assert abs(extrapolated[5] - depth) < 1e-3

# Failure of unscaled functions and its cause.
k, x0, x1 = airy_arguments(ground, seg)
with np.errstate(all='ignore'):
    A0, _, B0, _ = airy(x0)
    A1, _, B1, _ = airy(x1)
    plain_det = A0 * B1 - B0 * A1
    plain_coupling = -k / (2 * seg[3]) / (np.pi * plain_det)
scaled_entries = segment_matrices(ground, seg)
failed = ~np.isfinite(plain_det)
safe = np.maximum(x0, x1) < 100
assert failed.sum() > 0 and safe.sum() > 0
assert all(np.all(np.isfinite(q)) for q in scaled_entries)
assert np.max(abs(plain_coupling[safe] / scaled_entries[1][safe] - 1)) < 1e-8
limit = (1.5 * np.log(np.finfo(float).max))**(2 / 3)
assert np.isfinite(airy(.95 * limit)[2]) and not np.isfinite(airy(1.05 * limit)[2])
first = np.flatnonzero(failed & (np.arange(len(failed)) > 0))[0]

last_slope = (seg[2][-1] - seg[1][-1]) / seg[0][-1]
height = seg[1][-1] - ground
last_zeta = np.sqrt(2 * MASS * height)**3 / (3 * MASS * last_slope)
action = quad(lambda s: np.sqrt(2 * MASS * height * s), 0, 1)[0] * height / last_slope
assert abs(action / last_zeta - 1) < 1e-7
last_delta = 2 / 3 * (x1[-1]**1.5 - x0[-1]**1.5)
decay = quad(lambda s: np.sqrt(2 * MASS * (height + last_slope * s)), 0, seg[0][-1])[0]
assert abs(decay / last_delta - 1) < 1e-7
middle = (seg[1] + seg[2]) / 2
forbidden = np.sqrt(2 * MASS * np.maximum(middle[1:] - ground, 0))
total_decay = np.sum(forbidden * seg[0][1:])

# Sizes of neglected effects.
alpha = (1 - MASS)**2 / GAP
kinetic = (ground - middle[1:]) * HA
nonparabolic = -alpha * np.sum(prob[1:] * kinetic**2)
mass_rise = 2 * alpha * np.sum(prob[1:] * kinetic)
exchange = -np.sqrt(2 * np.pi * SHEET / NM**2) / EPS * HA
image = (EPS - EPS_OX) / (EPS + EPS_OX) / (4 * EPS * depth * NM) * HA
gate_exponent = 2 * quad(lambda s: np.sqrt(2 * MASS_OX * (
    seg[1][0] + (seg[2][0] - seg[1][0]) * s - ground)), 0, 1)[0] * seg[0][0]
gap_au, field_au = GAP / HA, surface_field / HA / NM
zener_exponent = 2 / field_au * quad(lambda e: np.sqrt(
    2 * MASS / gap_au * max(gap_au**2 / 4 - e**2, 0)), -gap_au / 2, gap_au / 2)[0]

print(f"InP and oxide masses (electron masses): {MASS}, {MASS_OX}")
print(f"InP and oxide relative permittivities: {EPS}, {EPS_OX}")
print(f"oxide barrier, InP gap (eV): {BARRIER}, {GAP}")
print(f"oxide thickness, depletion width (nm): {OXIDE}, {WIDTH}")
print(f"acceptors (cm^-3), electron sheet (cm^-2): {ACCEPTORS*1e21:.1e}, {SHEET*1e14:.1e}")
print(f"temperature (K), thermal energy (eV): {TEMP:.0f}, {KT*HA:.5f}")
print(f"segments, self-consistency cycles: {len(seg[0])}, {cycles}")
print("segment lengths, oxide/channel/depletion (nm):",
      ", ".join(f"{seg[0][i]/NM:.2f}" for i in (0, 1, -1)))
for n in range(4):
    print(f"subband {n+1}: energy (eV) {levels[n]*HA:.6f}, population share {share[n]:.6f}")
print(f"lowest subband (hartree): {ground:.8f}")
print(f"Fermi level from interface band edge (eV): {fermi*HA:.5f}")
print(f"band edge at depletion edge (eV): {seg[2][-1]*HA:.5f}")
print(f"Fermi level above bulk valence edge (eV): {fermi*HA-seg[2][-1]*HA+GAP:.5f}")
print(f"mean depth of lowest subband (nm): {depth:.4f}")
print(f"mean depth of lowest subband (angstrom): {10*depth:.3f}")
print(f"oxide probability of lowest subband: {prob[0]:.4e}")
print(f"Airy argument at double-precision exponential limit: {limit:.2f}")
print(f"segments where unscaled Airy matching fails: {failed.sum()}")
print(f"first failing InP segment starts at (nm): {z[first-1]:.1f}")
print(f"last segment left Airy argument: {x0[-1]:.2f}")
print(f"last segment Airy exponent zeta: {last_zeta:.1f}")
print(f"last segment slope (eV/nm): {last_slope*HA*NM:.4e}")
print(f"last segment barrier V-E (eV): {height*HA:.5f}")
print(f"last segment actual decay exponent delta: {last_delta:.4f}")
print(f"total decay exponent to depletion edge: {total_decay:.2f}")
print(f"last segment scaled K00, K01, K11 (atomic units): "
      f"{scaled_entries[0][-1]:.6f}, {scaled_entries[1][-1]:.6f}, {scaled_entries[2][-1]:.6f}")
print(f"largest relative error of segment matrices: {ode_error:.1e}")
print(f"largest relative error of triangular levels: {triangle_error:.1e}")
print(f"level counts checked on zigzag potential: {checked}")
print(f"largest device level difference from grid (eV): {level_error:.1e}")
print(f"grid result, oxide probability: {extrapolated[4]:.4e}")
print(f"grid result, mean depth (nm): {extrapolated[5]:.4f}")
print(f"chord shift, computed and predicted (eV): {chord_shift:.4e}, {chord_law:.4e}")
print(f"lowest-level change on halving device mesh (eV): {mesh_change:.2e}")
print(f"InP surface field (MV/cm): {10*surface_field:.4f}")
print(f"oxide field (MV/cm): {10*surface_field*EPS/EPS_OX:.4f}")
print(f"nonparabolicity coefficient (1/eV): {alpha:.4f}")
print(f"nonparabolic level shift, first-order estimate with fixed-mass matching (eV): {nonparabolic:.5f}")
print(f"relative in-plane mass increase: {mass_rise:.4f}")
print(f"ideal 2D zero-temperature exchange shift (eV): {exchange:.5f}")
print(f"oxide image energy at mean depth, without gate image (eV): {image:.5f}")
print(f"gate tunnelling factor exp(-2 action): {np.exp(-gate_exponent):.2e}")
print(f"band-to-band tunnelling factor: {np.exp(-zener_exponent):.2e}")
print("OK")
```

Printed output:

```
InP and oxide masses (electron masses): 0.08, 0.25
InP and oxide relative permittivities: 12.5, 9.0
oxide barrier, InP gap (eV): 2.5, 1.34
oxide thickness, depletion width (nm): 5.0, 136.0
acceptors (cm^-3), electron sheet (cm^-2): 1.0e+17, 1.0e+12
temperature (K), thermal energy (eV): 300, 0.02585
segments, self-consistency cycles: 99, 10
segment lengths, oxide/channel/depletion (nm): 5.00, 0.50, 2.00
subband 1: energy (eV) 0.152853, population share 0.968537
subband 2: energy (eV) 0.258089, population share 0.029966
subband 3: energy (eV) 0.337759, population share 0.001398
subband 4: energy (eV) 0.406050, population share 0.000100
lowest subband (hartree): 0.00561725
Fermi level from interface band edge (eV): 0.17164
band edge at depletion edge (eV): 1.39068
Fermi level above bulk valence edge (eV): 0.12096
mean depth of lowest subband (nm): 3.4511
mean depth of lowest subband (angstrom): 34.511
oxide probability of lowest subband: 3.7480e-03
Airy argument at double-precision exponential limit: 104.27
segments where unscaled Airy matching fails: 6
first failing InP segment starts at (nm): 124.0
last segment left Airy argument: 574.80
last segment Airy exponent zeta: 9187.1
last segment slope (eV/nm): 1.4476e-04
last segment barrier V-E (eV): 1.23754
last segment actual decay exponent delta: 3.2242
total decay exponent to depletion edge: 165.53
last segment scaled K00, K01, K11 (atomic units): 0.534844, -0.042496, 0.534887
largest relative error of segment matrices: 4.2e-10
largest relative error of triangular levels: 8.2e-12
level counts checked on zigzag potential: 19
largest device level difference from grid (eV): 1.4e-07
grid result, oxide probability: 3.7481e-03
grid result, mean depth (nm): 3.4511
chord shift, computed and predicted (eV): -3.1250e-05, -3.1250e-05
lowest-level change on halving device mesh (eV): 6.63e-05
InP surface field (MV/cm): 0.3416
oxide field (MV/cm): 0.4745
nonparabolicity coefficient (1/eV): 0.6316
nonparabolic level shift, first-order estimate with fixed-mass matching (eV): -0.00308
relative in-plane mass increase: 0.0640
ideal 2D zero-temperature exchange shift (eV): -0.02888
oxide image energy at mean depth, without gate image (eV): 0.00136
gate tunnelling factor exp(-2 action): 2.48e-17
band-to-band tunnelling factor: 3.62e-23
OK
```
